# Why a steep low-injection photoconductance lifetime need not mean slower recombination: a program that tests the result

```python
# Result under test: in p-type silicon with electron traps, steady photoconductance
# reports tau_app = tau_r*(1 + b*N_t/(dn + n1)), although recombination is unchanged.
# dn: free excess electrons; nt: trapped electrons; N_t: trap density;
# n1: electron density that half fills the traps; b = mu_p/(mu_n + mu_p);
# tau_r: true recombination lifetime; p0, n0: dark holes and electrons.
# Densities are in cm^-3, times in s, capture coefficients in cm^3/s.
# The numerical side solves the full rate equations with a deep recombination centre.
from collections import namedtuple
import numpy as np
from scipy.constants import k, e, h, m_e, epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

T = 300.0
p0, ni = 1e16, 1e10
n0 = ni**2 / p0
mu_n, mu_p = 1200.0, 420.0
b = mu_p / (mu_n + mu_p)
tau_n0 = tau_p0 = 20e-6
depth = 0.45
N_t, c_n = 1e14, 1e-9
thickness = 0.018
Trap = namedtuple("Trap", "density n1 c_n c_p")


def half_filling_density(temp):
    band = 2 * (2 * np.pi * 1.09 * m_e * k * temp / h**2)**1.5 * 1e-6
    return band * np.exp(-depth * e / (k * temp))


def dark_filling(trap):
    return trap.density * n0 / (n0 + trap.n1)


def fluxes(dn, nt, trap):
    """Deep-centre recombination, electron capture and hole capture by the trap."""
    n = n0 + dn
    p = p0 + dn + nt - dark_filling(trap)
    deep = (n * p - ni**2) / (tau_p0 * (n + ni) + tau_n0 * (p + ni))
    electron = trap.c_n * (n * (trap.density - nt) - trap.n1 * nt)
    hole = trap.c_p * (p * nt - ni**2 / trap.n1 * (trap.density - nt))
    return deep, electron, hole


def trapped(dn, trap):
    if trap.density == 0:
        return 0.0

    def net(nt):
        _, electron, hole = fluxes(dn, nt, trap)
        return electron - hole
    return brentq(net, 0.0, trap.density, xtol=1e-3, rtol=1e-14)


def steady(gen, trap):
    def excess_rate(log_dn):
        dn = np.exp(log_dn)
        deep, _, hole = fluxes(dn, trapped(dn, trap), trap)
        return (deep + hole) / gen - 1
    dn = np.exp(brentq(excess_rate, np.log(1e5), np.log(1e18), xtol=1e-12))
    return dn, trapped(dn, trap)


def apparent(dn, nt, trap):
    dp = dn + nt - dark_filling(trap)
    conductivity = e * (mu_n * dn + mu_p * dp)
    return conductivity / (e * (mu_n + mu_p))


n1 = half_filling_density(T)
trap = Trap(N_t, n1, c_n, 0.0)
no_trap = Trap(0.0, n1, c_n, 0.0)
M = 1 + b * N_t / n1
us = 1e6
print(f"T {T:.0f} K, doping {p0:.1e}, ni {ni:.1e}, traps {N_t:.1e} cm^-3")
print(f"mobilities {mu_n:.0f}, {mu_p:.0f} cm2/Vs; b = {b:.4f}")
print(f"trap depth {depth:.2f} eV; n1 = {n1:.3e} cm^-3")
print(f"deep centre tau_n0 = tau_p0 = {tau_n0*us:.1f} us")
print(f"c_n = {c_n:.1e} cm3/s; wafer {thickness*1e4:.0f} um")
print(f"b*N_t = {b*N_t:.3e} cm^-3; plateau factor M = {M:.2f}")
print(f"plateau lifetime M*tau_r = {M*tau_n0*us:.1f} us")

# Steady lifetimes. Allowed error: injection dependence of the deep centre, ~dn/p0.
print("G[cm^-3/s] dn[cm^-3] nt[cm^-3] dn_app[cm^-3] true[us] app[us]")
for nominal in (1e10, 1e11, 1e12, 1e13, 1e14, 1e15):
    gen = nominal / tau_n0
    dn, nt = steady(gen, trap)
    app = apparent(dn, nt, trap)
    law = tau_n0 * (1 + b * N_t / (nominal + n1))
    allowed = 1.5 * nominal / p0 + 1e-5
    assert abs(app / gen / law - 1) < allowed
    clean, _ = steady(gen, no_trap)
    # Extra holes alter the deep-centre rate only through its small dn/p0 term.
    assert abs(dn / clean - 1) < 2e-3
    assert abs(apparent(clean, 0.0, no_trap) / gen / tau_n0 - 1) < allowed
    if nominal > 5e10:
        print(f"{gen:.2e} {dn:.3e} {nt:.3e} {app:.3e} "
              f"{dn/gen*us:.2f} {app/gen*us:.2f}")

# Steepest slope on the axes of the reported plot.
gens = np.geomspace(1e10, 1e14, 240) / tau_n0
apps = np.array([apparent(*steady(g, trap), trap) for g in gens])
slopes = np.gradient(np.log(apps / gens), np.log(apps))
i = 1 + int(np.argmin(slopes[1:-1]))
slope_law = -(np.sqrt(M) - 1) / 2
assert abs(slopes[i] / slope_law - 1) < 0.01
assert abs(apps[i] / (n1 + b * N_t) - 1) < 0.05
assert abs(apps[i] / gens[i] / (tau_n0 * np.sqrt(M)) - 1) < 0.05
print(f"steepest log slope: solved {slopes[i]:.3f}, law {slope_law:.3f}")
print(f"  law: at dn_app = {n1+b*N_t:.3e}, dn = {n1*np.sqrt(M):.3e} cm^-3")
print(f"  law: lifetime there {tau_n0*np.sqrt(M)*us:.1f} us")

# Slope bound for sums of independent, dilute single levels plus radiative loss.
# Defects with coupled levels are not covered and can give a much steeper slope.
rng = np.random.default_rng(4)
density = np.geomspace(1e10, 1e17, 80)
bound = -density / (p0 + n0 + density)


def true_lifetime(dn, levels, radiative):
    n, p = n0 + dn, p0 + dn
    product = n * p - ni**2
    rate = radiative * product
    for tn, tp, u in levels:
        rate = rate + product / (tp * (n + ni*np.exp(u)) + tn * (p + ni*np.exp(-u)))
    return dn / rate


def true_slope(levels, radiative):
    step = 1e-3
    up = true_lifetime(density * np.exp(step), levels, radiative)
    down = true_lifetime(density * np.exp(-step), levels, radiative)
    return np.log(up / down) / (2 * step)


for _ in range(300):
    levels = [(10**rng.uniform(-7, -3), 10**rng.uniform(-7, -3),
               rng.uniform(-20, 20)) for _ in range(3)]
    assert np.all(true_slope(levels, 10**rng.uniform(-15, -10)) >= bound - 1e-6)
shallow = true_slope([(1e-6, 1e-6, 20.0)], 0.0)
j = int(np.argmin(abs(density - 1e15)))
assert 0.98 < shallow[j] / bound[j] <= 1.00001
bound_here = -apps[i] / (p0 + n0 + apps[i])
print(f"slope bound (independent levels + radiative) at that dn_app: {bound_here:.5f}")
print(f"shallow level at dn {density[j]:.2e} cm^-3: slope {shallow[j]:.4f}, "
      f"bound {bound[j]:.4f}")

# Decay after the light is switched off, followed into its linear tail.
ref_gen = 1e12 / tau_n0
dn, nt = steady(ref_gen, trap)
ref_app = apparent(dn, nt, trap)


def evolve(start, light, times):
    def rhs(t, y):
        deep, electron, hole = fluxes(y[0], y[1], trap)
        return [light(t) - deep - electron, electron - hole]
    sol = solve_ivp(rhs, (0, times[-1]), start, method="Radau",
                    t_eval=times, rtol=1e-8, atol=10.0)
    assert sol.success
    return sol.y, rhs


y, _ = evolve([dn, nt], lambda t: 0.0, [0.030, 0.040])
late = [apparent(y[0, m], y[1, m], trap) for m in (0, 1)]
tail = 0.010 / np.log(late[0] / late[1])
tail_law = tau_n0 * (1 + N_t / n1) + 1 / (c_n * n1)
assert abs(tail / tail_law - 1) < 0.01
print(f"trap emission time {1e3/(c_n*n1):.3f} ms")
print(f"dark tail: solved {tail*1e3:.3f} ms, law {tail_law*1e3:.3f} ms")

# Subtraction of the full-trap signal.
print(f"subtraction limit sqrt(b*N_t*n1) = {np.sqrt(b*N_t*n1):.3e} cm^-3")
for nominal in (1e12, 1e13, 1e14):
    gen = nominal / tau_n0
    fixed = (apparent(*steady(gen, trap), trap) - b * N_t) / gen
    law = tau_n0 * (1 - b * N_t * n1 / (nominal * (nominal + n1)))
    assert abs(fixed - law) < tau_n0 * (2 * nominal / p0 + 2e-3)
    print(f"  subtracted lifetime at Gtau {nominal:.0e} cm^-3: {fixed*us:.2f} us")

# Luminescence, proportional to the excess of the product of free carriers.
product = (n0 + dn) * (p0 + dn + nt - dark_filling(trap)) - ni**2
total = p0 + n0
dn_lum = 2 * product / (total + np.sqrt(total**2 + 4 * product))
inflation = dn_lum / dn - 1
assert abs(inflation / (nt / p0) - 1) < 0.05
print("Reference light: Gtau = 1e12 cm^-3")
print(f"luminescence lifetime {dn_lum/ref_gen*us:.3f} us, "
      f"excess {100*inflation:.3f} %")

# Hole capture turns a storage level into a recombination centre.
critical = c_n * n1 / p0
half = Trap(N_t, n1, c_n, critical)
dn_h, nt_h = steady(1e9 / tau_n0, half)
assert abs(nt_h / dn_h / (N_t / (2 * n1)) - 1) < 0.01
centre = Trap(N_t, n1, c_n, 1e-9)
dn_c, nt_c = steady(ref_gen, centre)
parallel = 1 / (1 / tau_n0 + c_n * N_t)
assert abs(dn_c / ref_gen / parallel - 1) < 0.01
assert apparent(dn_c, nt_c, centre) / dn_c - 1 < 0.01
print(f"hole capture that halves the trapped/free ratio: {critical:.2e} cm3/s")
print(f"with c_p {centre.c_p:.0e} cm3/s: true {dn_c/ref_gen*us:.3f}, "
      f"app {apparent(dn_c, nt_c, centre)/ref_gen*us:.3f} us")

print("Neglected effects at the reference light:")
weak = Trap(N_t, n1, c_n, 1e-15)
dn_w, nt_w = steady(ref_gen, weak)
print(f"c_p {weak.c_p:.0e} cm3/s: true {100*(dn_w/dn-1):.2f} %, "
      f"app {100*(apparent(dn_w, nt_w, weak)/ref_app-1):.2f} %")

# A decaying lamp, analysed with the usual correction for the changing signal.
for lamp in (0.002, 0.200):
    first = 1e15 / tau_n0
    end = lamp * np.log(first / ref_gen)
    y, rhs = evolve(list(steady(first, trap)),
                    lambda t: first * np.exp(-t / lamp), [end])
    rate = rhs(end, y[:, -1])
    app_rate = rate[0] + b * rate[1]
    lamp_tau = apparent(y[0, -1], y[1, -1], trap) / (ref_gen - app_rate)
    if lamp > 0.1:
        assert abs(lamp_tau / (ref_app / ref_gen) - 1) < 0.02
    print(f"lamp decay {lamp*1e3:.0f} ms: app {lamp_tau*us:.1f} us, "
          f"steady {ref_app/ref_gen*us:.1f} us")

# Warmer wafer: only the trap emission is changed here.
n1_hot = half_filling_density(350.0)
hot = Trap(N_t, n1_hot, c_n, 0.0)
hot_gen = 1e10 / tau_n0
hot_ratio = apparent(*steady(hot_gen, hot), hot) / (hot_gen * tau_n0)
M_hot = 1 + b * N_t / n1_hot
assert abs(hot_ratio / M_hot - 1) < 0.01 and M_hot < M
print(f"350 K: n1 = {n1_hot:.3e} cm^-3, M = {M_hot:.2f}")

# Worst-case profile: all light absorbed at the front, passivated rear.
length = np.sqrt(mu_n * k * T / e * tau_n0)
x = (np.arange(4000) + 0.5) * thickness / 4000
profile = np.cosh((thickness - x) / length)
profile *= dn / profile.mean()
uneven = np.mean(profile + b * N_t * profile / (profile + n1))
print(f"diffusion length {length*1e4:.0f} um; front light shifts app "
      f"{100*(uneven/ref_app-1):.2f} %")

# Charge refilling a one-sided junction, if the wafer had one (built-in 0.8 V).
# Read as a signal it assumes bulk mobilities; a heavily doped emitter gives less.
voltage = k * T / e * np.log((n0 + dn) * (p0 + dn + nt) / ni**2)
eps_cm = 11.7 * epsilon_0 / 100
widths = [np.sqrt(2 * eps_cm * v / (e * p0)) for v in (0.8, 0.8 - voltage)]
junction = p0 * (widths[0] - widths[1]) / thickness
print(f"junction, if present: {junction:.2e} cm^-3 "
      f"against trap signal {b*nt:.2e}")
print(f"Auger lifetime for rough 1e-31 cm6/s, no Coulomb enhancement: {1e3/(1e-31*p0**2):.0f} ms")
print("all good")
```

Running it gives:

```
T 300 K, doping 1.0e+16, ni 1.0e+10, traps 1.0e+14 cm^-3
mobilities 1200, 420 cm2/Vs; b = 0.2593
trap depth 0.45 eV; n1 = 7.871e+11 cm^-3
deep centre tau_n0 = tau_p0 = 20.0 us
c_n = 1.0e-09 cm3/s; wafer 180 um
b*N_t = 2.593e+13 cm^-3; plateau factor M = 33.94
plateau lifetime M*tau_r = 678.7 us
G[cm^-3/s] dn[cm^-3] nt[cm^-3] dn_app[cm^-3] true[us] app[us]
5.00e+15 1.000e+11 1.127e+13 3.022e+12 20.00 604.50
5.00e+16 1.000e+12 5.596e+13 1.551e+13 20.00 310.16
5.00e+17 1.001e+13 9.271e+13 3.405e+13 20.02 68.09
5.00e+18 1.010e+14 9.923e+13 1.267e+14 20.20 25.34
5.00e+19 1.098e+15 9.993e+13 1.124e+15 21.96 22.48
steepest log slope: solved -2.411, law -2.413
  law: at dn_app = 2.671e+13, dn = 4.585e+12 cm^-3
  law: lifetime there 116.5 us
slope bound (independent levels + radiative) at that dn_app: -0.00266
shallow level at dn 9.16e+14 cm^-3: slope -0.0836, bound -0.0839
trap emission time 1.270 ms
dark tail: solved 3.825 ms, law 3.831 ms
subtraction limit sqrt(b*N_t*n1) = 4.517e+12 cm^-3
  subtracted lifetime at Gtau 1e+12 cm^-3: -208.36 us
  subtracted lifetime at Gtau 1e+13 cm^-3: 16.24 us
  subtracted lifetime at Gtau 1e+14 cm^-3: 20.16 us
Reference light: Gtau = 1e12 cm^-3
luminescence lifetime 20.114 us, excess 0.559 %
hole capture that halves the trapped/free ratio: 7.87e-14 cm3/s
with c_p 1e-09 cm3/s: true 6.667, app 6.685 us
Neglected effects at the reference light:
c_p 1e-15 cm3/s: true -1.11 %, app -1.06 %
lamp decay 2 ms: app 339.5 us, steady 310.2 us
lamp decay 200 ms: app 310.7 us, steady 310.2 us
350 K: n1 = 1.192e+13 cm^-3, M = 3.17
diffusion length 249 um; front light shifts app -0.12 %
junction, if present: 6.50e+12 cm^-3 against trap signal 1.45e+13
Auger lifetime for rough 1e-31 cm6/s, no Coulomb enhancement: 100 ms
all good
```
